# The Eich-Gross spin-spiral functional and its transverse exchange-correlation field: a numerical check

```python
"""
Result under test: the transverse spin-gradient functional built on the
spin-spiral electron gas,
    E[n, m] = integral of e(n, |m|, s, q),
    s^2 = D^2/(D^2 + m^4 d),   q^2 = (D^2 + m^4 d)/(m^4 D),
    D = sum_i |m x d_i m|^2,   d = |m x Laplacian m|^2,
and its field B = -dE/dm, which has a component transverse to m.
Symbols: n density, m spin density (number density), M its length,
theta cone angle of the spiral, s = sin(theta), q spiral wave number.
For slow rotation e = e_uniform + alpha s^2 q^2.
e is evaluated here at the exchange-only level. Hartree atomic units.
"""
import numpy as np
import sympy as sp
from scipy.optimize import fsolve
from scipy.stats import qmc
from scipy.constants import physical_constants

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
nodes, weights = np.polynomial.legendre.leggauss(48)
nodes, weights = (nodes + 1) / 2, weights / 2


# ---------- spin-spiral electron gas ----------
def splitting(k, state, q):
    """Length and unit vector (x, z) of the effective field at k_z = k."""
    hx, hz = state[1], state[2] + k * q / 2
    size = np.sqrt(hx**2 + hz**2)
    return size, hx / size, hz / size


def radius2(k, sign, state, q):
    """Squared radius of the filled disc; sign=+1 lower, -1 upper band."""
    size = splitting(k, state, q)[0]
    r2 = 2 * (state[0] - k**2 / 2 - q**2 / 8 + sign * size)
    return np.maximum(r2, 0.0)


def filled_bands(state, q):
    """Intervals of k_z that hold electrons, as (sign, low, high)."""
    mu, bx, bz = state
    top = mu - q**2 / 8
    roots = np.roots([0.25, 0.0, -top - q**2 / 4, -q * bz,
                      top**2 - bx**2 - bz**2])
    roots = np.sort(roots[np.abs(roots.imag) < 1e-9].real)
    lower = roots[top - roots**2 / 2 < 0]
    upper = roots[top - roots**2 / 2 > 0]
    assert len(lower) == 2 and len(upper) in (0, 2), "band topology"
    bands = [(1, lower[0], lower[1])]
    if len(upper) == 2:
        bands.append((-1, upper[0], upper[1]))
    return bands


def moments(state, q):
    """Density and the in-plane and axial parts of the spin density."""
    total = np.zeros(3)
    for sign, low, high in filled_bands(state, q):
        k = low + (high - low) * nodes
        _, ux, uz = splitting(k, state, q)
        w = (high - low) * weights * radius2(k, sign, state, q)
        w = w / (8 * np.pi**2)
        total += [w.sum(), sign * (w * ux).sum(), sign * (w * uz).sum()]
    return total


def solve_state(n, M, theta, q):
    """Chemical potential and fields that give the wanted n and m."""
    k_up2 = (3 * np.pi**2 * (n + M)) ** (2 / 3)
    k_dn2 = (3 * np.pi**2 * (n - M)) ** (2 / 3)
    b = (k_up2 - k_dn2) / 4
    guess = np.array([(k_up2 + k_dn2) / 4,
                      b * np.sin(theta), b * np.cos(theta)])
    target = np.array([n, M * np.sin(theta), M * np.cos(theta)])
    for part in np.linspace(0, q, 5)[1:]:
        guess = fsolve(lambda x: (moments(x, part) - target) / n,
                       guess, xtol=1e-13)
    assert np.max(np.abs(moments(guess, q) - target)) < 1e-9 * n
    return guess


def disc_pair(A, U, gap2):
    """Integral over two discs of 1/(gap2 + |k-k'|^2), divided by pi^2."""
    S = np.sqrt((U + gap2 - A) ** 2 + 4 * gap2 * A)

    def log_term(first, second):
        x = second + gap2 - first
        with np.errstate(all="ignore"):
            arg = np.where(x > 0, (x + S) / (2 * gap2), 2 * first / (S - x))
        return first * np.log(arg)
    return log_term(A, U) + log_term(U, A) + (S - A - U - gap2) / 2


def exchange_of_state(state, q):
    """Exchange energy per volume of the filled spiral bands."""
    bands = filled_bands(state, q)
    cuts = np.sort([edge for band in bands for edge in band[1:]])
    total = 0.0
    for sign, low, high in bands:
        panel = cuts[(cuts >= low) & (cuts <= high)]
        for a, b in zip(panel[:-1], panel[1:]):
            k = a + (b - a) * nodes
            A = radius2(k, sign, state, q)[:, None]
            _, ux, uz = splitting(k, state, q)
            for sign2, low2, high2 in bands:
                split = np.clip(k, low2, high2)
                for end in (low2, high2):
                    length = (end - split)[:, None]
                    step = length * nodes**3
                    w2 = np.abs(length) * 3 * nodes**2 * weights
                    k2 = split[:, None] + step
                    gap2 = ((split - k)[:, None] + step) ** 2
                    U = radius2(k2, sign2, state, q)
                    _, vx, vz = splitting(k2, state, q)
                    cosine = ux[:, None] * vx + uz[:, None] * vz
                    overlap = (1 + sign * sign2 * cosine) / 2
                    inner = (w2 * overlap * disc_pair(A, U, gap2)).sum(axis=1)
                    total += (b - a) * np.dot(weights, inner)
    return -0.5 * 4 * np.pi * np.pi**2 / (2 * np.pi) ** 6 * total


def e_spiral(n, M, theta, q):
    return exchange_of_state(solve_state(n, M, theta, q), q)


def e_uniform(n, M):
    c = -0.75 * (3 / np.pi) ** (1 / 3)
    return c * 0.5 * ((n + M) ** (4 / 3) + (n - M) ** (4 / 3))


def alpha_closed(n, M):
    """Derived coefficient of s^2 q^2 in the exchange energy per volume."""
    k_up = (3 * np.pi**2 * (n + M)) ** (1 / 3)
    k_dn = (3 * np.pi**2 * (n - M)) ** (1 / 3)
    gap = {j: k_up**j - k_dn**j for j in (1, 2, 3, 5)}
    return ((gap[3] ** 2 / 54 - gap[1] * gap[5] / 30)
            / (np.pi**3 * gap[2] ** 2))


def exchange_along_chords(state, q, power=15):
    """Same energy without the disc formula: start points and directions are
    sampled, and the partner runs along the chord to the Fermi surface."""
    mu, bx, bz = state
    bands = filled_bands(state, q)
    u = qmc.Sobol(d=4, scramble=False).random_base2(power) + 0.5 / 2**power
    g, gw = np.polynomial.legendre.leggauss(8)
    g, gw = (g + 1) / 2, gw / 2

    def diagonal(pz):
        return (pz - q / 2) ** 2 / 2 - bz, (pz + q / 2) ** 2 / 2 + bz

    def room(pz, perp2, sign):
        """Chemical potential minus band energy."""
        a, d = diagonal(pz)
        half = np.sqrt(((a - d) / 2) ** 2 + bx**2)
        return mu - perp2 / 2 - (a + d) / 2 + sign * half

    def spinor(pz, sign):
        H = np.empty(pz.shape + (2, 2))
        H[..., 0, 0], H[..., 1, 1] = diagonal(pz)
        H[..., 0, 1] = H[..., 1, 0] = -bx
        return np.linalg.eigh(H)[1][..., :, 0 if sign == 1 else 1]

    # the upper-band region lies inside the lower-band region, so mixed
    # pairs start in the upper band and count twice
    pairs = [(bands[0], 1, 1)]
    if len(bands) == 2:
        pairs += [(bands[1], -1, 1), (bands[1], 1, 2)]
    cosine = 2 * u[:, 2] - 1
    sine = np.sqrt(1 - cosine**2)
    phi = 2 * np.pi * u[:, 3]
    total = 0.0
    for (sign, low, high), partner, count in pairs:
        kz = low + (high - low) * u[:, 0]
        disc = 2 * room(kz, 0.0, sign)
        kx = np.sqrt(disc * u[:, 1])

        def inside(kappa):
            perp2 = (kx**2 + 2 * kx * kappa * sine * np.cos(phi)
                     + (kappa * sine) ** 2)
            return room(kz + kappa * cosine, perp2, partner) > 0
        near, far = np.zeros_like(kz), np.full_like(kz, 10 * (high - low))
        for _ in range(45):
            middle = (near + far) / 2
            hit = inside(middle)
            near, far = np.where(hit, middle, near), np.where(hit, far, middle)
        pz = kz[:, None] + near[:, None] * g * cosine[:, None]
        amplitude = np.einsum("pi,pgi->pg", spinor(kz, sign),
                              spinor(pz, partner))
        chord = near * (amplitude**2 @ gw)
        total += (count * (high - low) * np.pi * 4 * np.pi
                  * (disc * chord).mean())
    return -0.5 * 4 * np.pi / (2 * np.pi) ** 6 * total


# ---------- field formula on a periodic grid ----------
N = 32
wave = np.fft.fftfreq(N, 1 / N)
wave[N // 2] = 0.0


def deriv(a, i, scale=1.0):
    """Derivative along direction i (0,1,2) of a field on the grid."""
    axis = a.ndim - 3 + i
    shape = [1] * a.ndim
    shape[axis] = N
    spectrum = 1j * scale * wave.reshape(shape) * np.fft.fft(a, axis=axis)
    return np.fft.ifft(spectrum, axis=axis).real


def laplacian(a, scale=1.0):
    return sum(deriv(deriv(a, i, scale), i, scale) for i in range(3))


def cross(a, b):
    return np.cross(a, b, axis=0)


def invariants(m, scale=1.0):
    dm = [deriv(m, i, scale) for i in range(3)]
    t = [cross(m, g) for g in dm]
    tau = cross(m, laplacian(m, scale))
    return dm, t, tau, sum((x**2).sum(axis=0) for x in t), (tau**2).sum(axis=0)


def field_formula(m, f_m, f_D, f_d, scale=1.0):
    dm, t, tau, _, _ = invariants(m, scale)
    B = -f_m * m / np.sqrt((m**2).sum(axis=0))
    for i in range(3):
        B = B - 2 * (2 * f_D * cross(dm[i], t[i])
                     + cross(m, deriv(f_D * t[i], i, scale)))
    B = B - 2 * (f_d * cross(laplacian(m, scale), tau)
                 - laplacian(f_d * cross(m, tau), scale))
    return B


# ---------- test: invariants of a conical spiral, symbolically ----------
X = sp.symbols("x y z", real=True)
Q = sp.symbols("q1 q2 q3", positive=True)
Ms, th = sp.symbols("M theta", positive=True)
phase = sum(a * b for a, b in zip(Q, X))
vec = Ms * sp.Matrix([sp.sin(th) * sp.cos(phase),
                      sp.sin(th) * sp.sin(phase), sp.cos(th)])
lap = sum((vec.diff(x, 2) for x in X), sp.zeros(3, 1))
D_sym = sum(vec.cross(vec.diff(x)).dot(vec.cross(vec.diff(x))) for x in X)
d_sym = vec.cross(lap).dot(vec.cross(lap))
qq = sum(a**2 for a in Q)
assert sp.simplify(D_sym - Ms**4 * sp.sin(th)**2 * qq) == 0
assert sp.simplify(d_sym - Ms**4 * qq**2
                   * sp.sin(th)**2 * sp.cos(th)**2) == 0


def spiral_from_invariants(M, D, d):
    both = D**2 + M**4 * d
    return np.sqrt(D**2 / both), np.sqrt(both / (M**4 * D))


# ---------- test: field and torque formulas on a general texture ----------
grid = 2 * np.pi * np.arange(N) / N
x, y, z = np.meshgrid(grid, grid, grid, indexing="ij")
texture = np.array([1 + 0.2 * np.cos(x) + 0.1 * np.sin(y),
                    0.3 * np.sin(x + z),
                    0.4 + 0.2 * np.cos(y) + 0.2 * np.sin(z)])


def trial_energy(m):
    """Smooth trial integrand: the field formula must hold for any one."""
    _, _, _, D, d = invariants(m)
    m2 = (m**2).sum(axis=0)
    return (-(1 + m2) ** (2 / 3) + 0.2 * D / (1 + m2 + 0.1 * d)).mean()


dm, t, tau, D, d = invariants(texture)
m2 = (texture**2).sum(axis=0)
length, den = np.sqrt(m2), 1 + m2 + 0.1 * d
f_m = -4 / 3 * length * (1 + m2) ** (-1 / 3) - 0.4 * D * length / den**2
f_D, f_d = 0.2 / den, -0.02 * D / den**2
B_tex = field_formula(texture, f_m, f_D, f_d)
variations = [np.array([np.sin(y + z), np.cos(x), np.sin(x) * np.cos(z)]),
              np.array([np.cos(x + y), np.sin(z) + np.cos(y), np.cos(x - z)])]
variation_error = 0.0
for eta in variations:
    h = 1e-4
    slope = (trial_energy(texture + h * eta)
             - trial_energy(texture - h * eta)) / (2 * h)
    predicted = -(B_tex * eta).sum(axis=0).mean()
    variation_error = max(variation_error, abs(slope - predicted))
assert variation_error < 1e-6
torque = cross(texture, B_tex)
flow = np.zeros_like(texture)
for i in range(3):
    J = (2 * m2 * f_D * t[i]
         - 4 * f_d * (tau * dm[i]).sum(axis=0) * texture
         - 2 * m2 * deriv(f_d * tau, i))
    flow += deriv(J, i)
torque_max = np.abs(torque).max()
torque_error = np.abs(torque - flow).max() / torque_max
net_torque = np.abs(torque.mean(axis=(1, 2, 3))).max() / torque_max
assert torque_max > 1e-2 and torque_error < 1e-5 and net_torque < 1e-6

# ---------- worked example: one conical spiral ----------
r_s = 2.0
n = 3 / (4 * np.pi * r_s**3)
kF = (3 * np.pi**2 * n) ** (1 / 3)
M, theta, q = 0.9 * n, np.pi / 3, 0.25 * kF
state = solve_state(n, M, theta, q)
e_here, e_flat = exchange_of_state(state, q), e_uniform(n, M)
effect = e_here - e_flat
e_sampled = exchange_along_chords(state, q)
e_zero = e_spiral(n, M, theta, 0.0)
assert abs(e_zero / e_flat - 1) < 1e-5
assert abs(e_sampled - e_here) < 0.2 * abs(effect)
assert abs(e_sampled / e_here - 1) < 5e-4

# slow rotation: the energy change depends on s^2 q^2 alone
q_small = 0.02 * kF
angles = [20, 60, 90]
alpha = []
for angle in angles:
    a = np.radians(angle)
    change = e_spiral(n, M, a, q_small) - e_spiral(n, M, a, 0.0)
    alpha.append(change / (np.sin(a) * q_small) ** 2)
alpha_law = alpha_closed(n, M)
assert np.ptp(alpha) < 0.03 * abs(np.mean(alpha))
assert np.max(np.abs(np.array(alpha) / alpha_law - 1)) < 0.03


# field from derivatives along the family of spirals
def family_field(M, theta, q, h=5e-3):
    radial = -(e_spiral(n, M * (1 + h), theta, q)
               - e_spiral(n, M * (1 - h), theta, q)) / (2 * h * M)
    polar = -(e_spiral(n, M, theta + h, q)
              - e_spiral(n, M, theta - h, q)) / (2 * h * M)
    return radial, polar


B_r, B_theta = family_field(M, theta, q)
B_planar = family_field(M, np.pi / 2, q)[1]
B_small = family_field(M, theta, q_small)[1]
B_small_law = (-2 * alpha_law * np.sin(theta) * np.cos(theta)
               * q_small**2 / M)
assert abs(B_small / B_small_law - 1) < 0.05
h = 1e-4
B_lsda = -(e_uniform(n, M + h * n) - e_uniform(n, M - h * n)) / (2 * h * n)

# the same field from the general formula in terms of D and d
D0 = M**4 * np.sin(theta) ** 2 * q**2
d0 = M**4 * q**4 * (np.sin(theta) * np.cos(theta)) ** 2


def e_local(values):
    s_loc, q_loc = spiral_from_invariants(*values)
    return e_spiral(n, values[0], np.arcsin(s_loc), q_loc)


base, partial = np.array([M, D0, d0]), []
for j, relative_step in enumerate([3e-3, 1e-2, 1e-2]):
    shift = np.zeros(3)
    shift[j] = relative_step * base[j]
    partial.append((e_local(base + shift) - e_local(base - shift))
                   / (2 * shift[j]))
spiral = M * np.array([np.sin(theta) * np.cos(x), np.sin(theta) * np.sin(x),
                       np.cos(theta) * np.ones_like(x)])
B_grid = field_formula(spiral, *partial, scale=q)[:, 5, 0, 0]
p = grid[5]
sn, cs = np.sin(theta), np.cos(theta)
B_r2 = B_grid @ np.array([sn * np.cos(p), sn * np.sin(p), cs])
B_theta2 = B_grid @ np.array([cs * np.cos(p), cs * np.sin(p), -sn])
B_phi2 = B_grid @ np.array([-np.sin(p), np.cos(p), 0.0])
size = np.hypot(B_r, B_theta)
assert abs(B_r2 - B_r) < 2e-3 * size
assert abs(B_theta2 - B_theta) < 0.02 * abs(B_theta)
assert abs(B_phi2) < 1e-8 * size
assert abs(B_planar) < 1e-5 * size and abs(B_theta) > 100 * abs(B_planar)

# ---------- output ----------
print(f"r_s = {r_s:.1f} a0; density n = {n:.6f} a0^-3")
print(f"k_F = {kF:.5f} a0^-1; spin density M = {M:.6f} a0^-3")
print(f"M/n = {M/n:.2f}; cone angle = {np.degrees(theta):.1f} deg")
print(f"q = {q:.5f} a0^-1; q/k_F = {q/kF:.2f}")
print(f"number of filled bands = {len(filled_bands(state, q))}")
print(f"chemical potential mu = {state[0]:.5f} Ha")
print(f"Kohn-Sham field, in plane = {state[1]:.5f} Ha")
print(f"Kohn-Sham field, along cone axis = {state[2]:.5f} Ha")
print(f"invariant D = {D0:.5e} a0^-14")
print(f"invariant d = {d0:.5e} a0^-16")
print(f"exchange per electron, uniform = {1e3*e_flat/n:.4f} mHa")
print(f"exchange per electron, spiral = {1e3*e_here/n:.4f} mHa")
print(f"same by chord sampling = {1e3*e_sampled/n:.4f} mHa")
print(f"spiral minus uniform = {1e3*effect/n:.4f} mHa per electron")
print(f"q=0 relative error of exchange = {abs(e_zero/e_flat-1):.1e}")
print(f"slow-rotation test at q/k_F = {q_small/kF:.2f}")
for angle, value in zip(angles, alpha):
    print(f"alpha from {angle} deg = {value:.5e} Ha/a0")
print(f"alpha, closed formula = {alpha_law:.5e} Ha/a0")
print(f"B_r, uniform-gas (local) value = {1e3*B_lsda:.4f} mHa")
print(f"B_r, spiral family = {1e3*B_r:.4f} mHa")
print(f"B_r, general formula = {1e3*B_r2:.4f} mHa")
print(f"B_theta, spiral family = {1e3*B_theta:.4f} mHa")
print(f"B_theta, general formula = {1e3*B_theta2:.4f} mHa")
print(f"B_theta in eV = {B_theta*HARTREE_EV:.5f} eV")
print(f"B_r in eV = {B_r*HARTREE_EV:.5f} eV")
tilt = np.degrees(np.arctan(abs(B_theta / B_r)))
print(f"tilt of B_x from the axis of m = {tilt:.3f} deg")
print(f"torque density M*|B_theta| = {M*abs(B_theta):.4e} Ha/a0^3")
print(f"B_theta of the planar spiral = {1e3*B_planar:.1e} mHa")
print(f"small q: B_theta = {1e6*B_small:.4f} microHa")
print(f"small q: B_theta from alpha = {1e6*B_small_law:.4f} microHa")
print(f"texture: error of energy derivative = {variation_error:.1e}")
print(f"texture: largest torque component = {torque_max:.4f} (trial units)")
print(f"texture: relative error of torque formula = {torque_error:.1e}")
print(f"texture: net torque / largest torque = {net_torque:.1e}")
print("checks complete")
```

Running it gives:

```
r_s = 2.0 a0; density n = 0.029842 a0^-3
k_F = 0.95958 a0^-1; spin density M = 0.026857 a0^-3
M/n = 0.90; cone angle = 60.0 deg
q = 0.23989 a0^-1; q/k_F = 0.25
number of filled bands = 2
chemical potential mu = 0.40124 Ha
Kohn-Sham field, in plane = 0.26538 Ha
Kohn-Sham field, along cone axis = 0.15222 Ha
invariant D = 2.24574e-08 a0^-14
invariant d = 3.23102e-10 a0^-16
exchange per electron, uniform = -274.8630 mHa
exchange per electron, spiral = -275.2331 mHa
same by chord sampling = -275.2368 mHa
spiral minus uniform = -0.3701 mHa per electron
q=0 relative error of exchange = 3.2e-10
slow-rotation test at q/k_F = 0.02
alpha from 20 deg = -2.50773e-04 Ha/a0
alpha from 60 deg = -2.50794e-04 Ha/a0
alpha from 90 deg = -2.50802e-04 Ha/a0
alpha, closed formula = -2.50762e-04 Ha/a0
B_r, uniform-gas (local) value = 118.2683 mHa
B_r, spiral family = 120.0233 mHa
B_r, general formula = 120.0192 mHa
B_theta, spiral family = 0.4817 mHa
B_theta, general formula = 0.4817 mHa
B_theta in eV = 0.01311 eV
B_r in eV = 3.26600 eV
tilt of B_x from the axis of m = 0.230 deg
torque density M*|B_theta| = 1.2938e-05 Ha/a0^3
B_theta of the planar spiral = -6.5e-12 mHa
small q: B_theta = 2.9788 microHa
small q: B_theta from alpha = 2.9782 microHa
texture: error of energy derivative = 1.1e-10
texture: largest torque component = 0.1937 (trial units)
texture: relative error of torque formula = 7.0e-11
texture: net torque / largest torque = 2.7e-17
checks complete
```
